# Conductivity Mass and Density-of-States Mass of Equivalent Ellipsoidal Valleys: verification in Python

```python
"""
Result under test: for symmetry-equivalent ellipsoidal valleys whose total
conductivity is isotropic, sigma = n e^2 <tau> / m_c with
    1/m_c = (1/m1 + 1/m2 + 1/m3) / 3,
and m_c <= m_d = (m1 m2 m3)^(1/3), with equality only for equal masses.
m1, m2, m3: principal masses of one valley; m_d: single-valley
density-of-states mass; n: total electron density; tau: scattering time.
Dimensionless sums use energy in kT, mass in m0, wave vector in
sqrt(m0 kT)/hbar, and charge and scattering-time units equal to one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.spatial.transform import Rotation
from scipy.special import expit, gamma


def integral(function):
    return quad(function, 0, 80, epsabs=1e-13, epsrel=1e-10, limit=300)[0]


def fermi_half(eta):
    """Normalized Fermi integral of order one half."""
    return 2 / np.sqrt(np.pi) * integral(lambda x: np.sqrt(x) * expit(eta - x))


def conductivity_mass(masses):
    return 3 / np.sum(1 / np.asarray(masses))


def dos_mass(masses):
    return np.prod(masses) ** (1 / 3)


def boltzmann_sum(inverse_tensors, eta, offsets=None, tau=None,
                  time_tensors=None, alpha=0.0):
    """Density and conductivity tensor by direct summation over k-space."""
    spacing = 0.25
    axis = np.arange(-24, 25) * spacing
    k = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
    cell = 2 * (spacing / (2 * np.pi)) ** 3
    density, sigma = 0.0, np.zeros((3, 3))
    step = 1e-3
    for i, inverse in enumerate(inverse_tensors):
        def energy(q):
            parabolic = 0.5 * np.sum(q * (inverse @ q), axis=0)
            return 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))
        e = energy(k)
        velocity = np.array([
            (energy(k + step * u[:, None]) - energy(k - step * u[:, None]))
            / (2 * step) for u in np.eye(3)])
        offset = 0.0 if offsets is None else offsets[i]
        f = expit(eta - offset - e)
        time = 1.0 if tau is None else tau(e)
        tensor = np.eye(3) if time_tensors is None else time_tensors[i]
        density += cell * np.sum(f)
        sigma += cell * (velocity * time * f * (1 - f)) @ (tensor @ velocity).T
    return density, sigma


# Twelve tilted triaxial valleys, energy-dependent scattering, degenerate gas
triaxial = np.array([0.25, 0.40, 0.68])
tilt = Rotation.from_euler("xyz", [0.4, 0.7, 1.1]).as_matrix()
tilted_inverse = tilt @ np.diag(1 / triaxial) @ tilt.T
signs = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
rotations = [np.diag(s) @ np.roll(np.eye(3), shift, axis=0)
             for s in signs for shift in range(3)]
valleys = [r @ tilted_inverse @ r.T for r in rotations]
eta_test = 0.5


def tau_test(e):
    return 1 / (1 + e / 3)


n_tri, sigma_tri = boltzmann_sum(valleys, eta_test, tau=tau_test)


def weight(x):
    f = expit(eta_test - x)
    return x ** 1.5 * f * (1 - f)


mean_tau = integral(lambda x: weight(x) * tau_test(x)) / integral(weight)
n_formula = 12 * 2 * (dos_mass(triaxial) / (2 * np.pi)) ** 1.5 \
    * fermi_half(eta_test)
sigma_formula = n_tri * mean_tau / conductivity_mass(triaxial)
assert abs(n_tri / n_formula - 1) < 1e-6
assert np.allclose(sigma_tri / sigma_formula, np.eye(3), atol=1e-6)

# Inequality on random positive tensors, and search for the equality case
rng = np.random.default_rng(7)
factors = rng.normal(size=(20000, 3, 3))
tensors = factors @ np.swapaxes(factors, 1, 2) + 0.01 * np.eye(3)
ratios = 3 / np.trace(np.linalg.inv(tensors), axis1=1, axis2=2) \
    / np.linalg.det(tensors) ** (1 / 3)
assert np.max(ratios) <= 1 + 1e-10


def negative_ratio(logs):
    masses = np.exp([logs[0], logs[1], 0.0])
    return -conductivity_mass(masses) / dos_mass(masses)


best = minimize(negative_ratio, [1.2, -0.7], method="Nelder-Mead",
                options={"xatol": 1e-7, "fatol": 1e-14})
assert abs(best.fun + 1) < 1e-8 and np.max(np.abs(best.x)) < 1e-3

# Worked example: rough 3C-SiC electron masses, round operating values
m_l, m_t, valley_count = 0.68, 0.25, 3
temperature, hot_temperature = 300.0, 500.0
n_cm3, tau_s = 1e17, 1e-13
m_c = conductivity_mass([m_l, m_t, m_t])
m_d = dos_mass([m_l, m_t, m_t])


def band_density(T):
    """Effective density of states of all valleys, in cm^-3."""
    return valley_count * 2 * (m_d * const.m_e * const.k * T
                               / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6


def reduced_level(T):
    return brentq(lambda x: band_density(T) * fermi_half(x) / n_cm3 - 1, -15, 5)


eta = reduced_level(temperature)
kT_eV = const.k * temperature / const.e
cubic = [np.diag(1 / np.roll([m_l, m_t, m_t], i)) for i in range(3)]
n_grid, sigma_grid = boltzmann_sum(cubic, eta)
mass_grid = n_grid / sigma_grid[0, 0]
dos_grid = 2 * np.pi * (n_grid / (6 * fermi_half(eta))) ** (2 / 3)
K = m_l / m_t
spheroid_ratio = 3 * K ** (2 / 3) / (2 * K + 1)
assert np.allclose(sigma_grid * m_c / n_grid, np.eye(3), atol=1e-6)
assert abs(mass_grid / dos_grid / spheroid_ratio - 1) < 1e-6
mobility = const.e * tau_s / (m_c * const.m_e) * 1e4
mobility_wrong = const.e * tau_s / (m_d * const.m_e) * 1e4
conductivity = n_cm3 * const.e * mobility

# Hexagonal counterexample: rough 4H-SiC masses, threefold axis along z
hex_masses = np.array([0.58, 0.31, 0.33])
turns = [Rotation.from_euler("z", a, degrees=True).as_matrix()
         for a in (0, 120, 240)]
n_hex, sigma_hex = boltzmann_sum(
    [r @ np.diag(1 / hex_masses) @ r.T for r in turns], eta)
hex_plane = 2 / (1 / hex_masses[0] + 1 / hex_masses[1])
hex_dos = dos_mass(hex_masses)
hex_trace = 3 * n_hex / np.trace(sigma_hex)
expected_hex = np.diag([1 / hex_plane, 1 / hex_plane, 1 / hex_masses[2]])
assert np.allclose(sigma_hex / n_hex, expected_hex, atol=1e-5)
assert n_hex / sigma_hex[0, 0] > hex_dos > hex_trace

# Degeneracy effect on mobility when tau varies as E^(-1/2)
fermi_average = integral(lambda x: x * expit(eta - x) * expit(x - eta)) \
    / integral(lambda x: x ** 1.5 * expit(eta - x) * expit(x - eta))
degeneracy_shift = fermi_average * gamma(2.5) / gamma(2.0) - 1

# Nonparabolic band: E(1 + alpha E) equals the parabolic energy
alpha_eV = 0.3


def nonparabolic_factor(T):
    a, level = alpha_eV * const.k * T / const.e, reduced_level(T)
    top = integral(lambda x: (x * (1 + a * x)) ** 1.5 / (1 + 2 * a * x)
                   * expit(level - x) * expit(x - level))
    bottom = integral(lambda x: np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)
                      * expit(level - x))
    return top / (1.5 * bottom)


mass_np = m_c / nonparabolic_factor(temperature)
mass_np_hot = m_c / nonparabolic_factor(hot_temperature)
n_np, sigma_np = boltzmann_sum(cubic, eta, alpha=alpha_eV * kT_eV)
assert abs(n_np / sigma_np[0, 0] / mass_np - 1) < 1e-5

# Scattering time different along the long axis of each valley;
# the apparent mass is referred to the short-axis time
time_ratio = 0.7
time_tensors = [np.diag(np.roll([time_ratio, 1.0, 1.0], i)) for i in range(3)]
mass_aniso = 3 / (time_ratio / m_l + 2 / m_t)
time_limit = m_l * (3 / m_d - 2 / m_t)
n_an, sigma_an = boltzmann_sum(cubic, eta, time_tensors=time_tensors)
assert np.allclose(sigma_an * mass_aniso / n_an, np.eye(3), atol=1e-6)
limit_tensors = [np.diag(np.roll([time_limit, 1.0, 1.0], i)) for i in range(3)]
n_lim, sigma_lim = boltzmann_sum(cubic, eta, time_tensors=limit_tensors)
assert abs(n_lim / sigma_lim[0, 0] / dos_grid - 1) < 1e-6

# Strain lowers the valley whose long axis is z
splitting_eV = 0.010


def strained_masses(split):
    low = 1 / (1 + 2 * np.exp(-split / kT_eV))
    along_z = 1 / (low / m_l + (1 - low) / m_t)
    along_x = 1 / ((1 - low) / (2 * m_l) + (1 + low) / (2 * m_t))
    return low, along_z, along_x


low_share, mass_z, mass_x = strained_masses(splitting_eV)
split_limit = brentq(lambda s: strained_masses(s)[1] - m_d, 0, 0.1)
shift = splitting_eV / kT_eV
n_st, sigma_st = boltzmann_sum(cubic, eta, offsets=[shift, shift, 0.0])
# Formula uses Maxwell-Boltzmann shares; the sum keeps Fermi statistics
assert abs(n_st / sigma_st[2, 2] / mass_z - 1) < 2e-3
assert abs(n_st / sigma_st[0, 0] / mass_x - 1) < 2e-3

# Upper estimate of mean heating from steady energy balance: all excess
# energy, including the kinetic energy of the drift, is counted as heat
field_MV_cm, breakdown_MV_cm, energy_time_s = 0.001, 1.0, 2e-13
field_SI = field_MV_cm * 1e8
drift_SI = mobility * 1e-4 * field_SI
heating_K = 2 * const.e * drift_SI * field_SI * energy_time_s / (3 * const.k)

print(f"3C-SiC longitudinal mass (rough input): {m_l:.2f} m0")
print(f"3C-SiC transverse mass (rough input): {m_t:.2f} m0")
print(f"Number of valleys: {valley_count}")
print(f"Temperature: {temperature:.0f} K; kT = {kT_eV*1000:.2f} meV")
print(f"Electron density: {n_cm3:.1e} cm^-3")
print(f"Scattering time (chosen): {tau_s*1e12:.2f} ps")
print(f"Inverse longitudinal mass: {1/m_l:.4f} 1/m0")
print(f"Inverse transverse mass: {1/m_t:.4f} 1/m0")
print(f"Mean inverse mass: {1/m_c:.4f} 1/m0")
print(f"Product of principal masses: {m_l*m_t**2:.4f} m0^3")
print(f"Conductivity mass m_c: {m_c:.4f} m0")
print(f"Conductivity mass from k-space sum: {mass_grid:.4f} m0")
print(f"Single-valley DOS mass m_d: {m_d:.4f} m0")
print(f"DOS mass from k-space density: {dos_grid:.4f} m0")
print(f"All-valley DOS mass: {valley_count**(2/3)*m_d:.4f} m0")
print(f"Mass anisotropy K: {K:.2f}; m_c/m_d: {spheroid_ratio:.4f}")
print(f"Mobility with m_c: {mobility:.1f} cm2/Vs")
print(f"Mobility if m_d is used: {mobility_wrong:.1f} cm2/Vs")
print(f"Error from using m_d: {100*(mobility_wrong/mobility-1):.1f} %")
print(f"Conductivity: {conductivity:.2f} S/cm")
print(f"Triaxial test masses: {triaxial} m0")
print(f"Triaxial test m_c: {conductivity_mass(triaxial):.4f} m0")
print(f"Triaxial test m_d: {dos_mass(triaxial):.4f} m0")
print(f"Random tensors tested: {len(ratios)}")
print(f"Largest random m_c/m_d: {np.max(ratios):.6f}")
print(f"4H-SiC principal masses (rough input): {hex_masses} m0")
print(f"4H-SiC in-plane mass: {hex_plane:.4f} m0")
print(f"4H-SiC mass along c: {n_hex/sigma_hex[2,2]:.4f} m0")
print(f"4H-SiC single-valley DOS mass: {hex_dos:.4f} m0")
print(f"4H-SiC trace-averaged mass: {hex_trace:.4f} m0")
print(f"Effective density of states: {band_density(temperature):.3e} cm^-3")
print(f"Fermi level from band edge: {eta*kT_eV*1000:.1f} meV")
print(f"Degeneracy mobility shift: {100*degeneracy_shift:.3f} %")
print(f"Nonparabolicity (chosen): {alpha_eV:.2f} 1/eV")
print(f"Nonparabolic mass at {temperature:.0f} K: {mass_np:.4f} m0")
print(f"Nonparabolic mass at {hot_temperature:.0f} K: {mass_np_hot:.4f} m0")
print(f"Time ratio long/short axis (chosen): {time_ratio:.2f}")
print(f"Apparent mass with that ratio: {mass_aniso:.4f} m0")
print(f"Time ratio where apparent mass = m_d: {time_limit:.3f}")
print(f"Strain splitting (chosen): {splitting_eV*1000:.1f} meV")
print(f"Share in lowered z valley: {low_share:.4f}")
print(f"Strained mass along z: {mass_z:.4f} m0")
print(f"Strained mass along x: {mass_x:.4f} m0")
print(f"Splitting where z mass = m_d: {split_limit*1000:.2f} meV")
print(f"Field (chosen): {field_MV_cm:.3f} MV/cm")
print(f"Breakdown field (rough input): {breakdown_MV_cm:.1f} MV/cm")
print(f"Field / breakdown field: {field_MV_cm/breakdown_MV_cm:.4f}")
print(f"Drift velocity: {drift_SI*100:.3e} cm/s")
print(f"Energy relaxation time (chosen): {energy_time_s*1e12:.2f} ps")
print(f"Mean electron heating (upper estimate): {heating_K:.2f} K")
print("verified")
```

It prints:

```
3C-SiC longitudinal mass (rough input): 0.68 m0
3C-SiC transverse mass (rough input): 0.25 m0
Number of valleys: 3
Temperature: 300 K; kT = 25.85 meV
Electron density: 1.0e+17 cm^-3
Scattering time (chosen): 0.10 ps
Inverse longitudinal mass: 1.4706 1/m0
Inverse transverse mass: 4.0000 1/m0
Mean inverse mass: 3.1569 1/m0
Product of principal masses: 0.0425 m0^3
Conductivity mass m_c: 0.3168 m0
Conductivity mass from k-space sum: 0.3168 m0
Single-valley DOS mass m_d: 0.3490 m0
DOS mass from k-space density: 0.3490 m0
All-valley DOS mass: 0.7259 m0
Mass anisotropy K: 2.72; m_c/m_d: 0.9077
Mobility with m_c: 555.2 cm2/Vs
Mobility if m_d is used: 504.0 cm2/Vs
Error from using m_d: -9.2 %
Conductivity: 8.90 S/cm
Triaxial test masses: [0.25 0.4  0.68] m0
Triaxial test m_c: 0.3764 m0
Triaxial test m_d: 0.4082 m0
Random tensors tested: 20000
Largest random m_c/m_d: 0.991482
4H-SiC principal masses (rough input): [0.58 0.31 0.33] m0
4H-SiC in-plane mass: 0.4040 m0
4H-SiC mass along c: 0.3300 m0
4H-SiC single-valley DOS mass: 0.3900 m0
4H-SiC trace-averaged mass: 0.3759 m0
Effective density of states: 1.552e+19 cm^-3
Fermi level from band edge: -130.4 meV
Degeneracy mobility shift: -0.094 %
Nonparabolicity (chosen): 0.30 1/eV
Nonparabolic mass at 300 K: 0.3290 m0
Nonparabolic mass at 500 K: 0.3371 m0
Time ratio long/short axis (chosen): 0.70
Apparent mass with that ratio: 0.3322 m0
Time ratio where apparent mass = m_d: 0.406
Strain splitting (chosen): 10.0 meV
Share in lowered z valley: 0.4240
Strained mass along z: 0.3416 m0
Strained mass along x: 0.3057 m0
Splitting where z mass = m_d: 12.58 meV
Field (chosen): 0.001 MV/cm
Breakdown field (rough input): 1.0 MV/cm
Field / breakdown field: 0.0010
Drift velocity: 5.552e+05 cm/s
Energy relaxation time (chosen): 0.20 ps
Mean electron heating (upper estimate): 0.86 K
verified
```
